**Water needed for overflow and dump rinses**

For a perfectly mixed overflow rinse with clean feed, a concentration reduction $R=C_0/C$ needs $N=\ln R$ tank volumes of water. If each dump leaves a fraction $f$ of the liquid behind, the number of dumps $n$ is $\ln R/\ln(1/f)$ rounded up, and the water used is $n(1-f)$ tank volumes. The program asserts the overflow law by numerical integration of the mass balance and by adding, mixing and spilling small parcels of clean water. It asserts the dump formulas against cycle-by-cycle bookkeeping in rational arithmetic for six values of $f$. It also asserts, on a scan over $f$ at three reductions with $\ln R\ge2$, that the dumps use less water than the overflow, and it asserts a counterexample at $\ln R=1.9$. For $R=10^6$ the output shows 13.8 tank volumes for the overflow, against four dumps and 3.92 volumes at $f=0.02$. In the 40 L example this is 553 L in 27.6 min against 157 L in 8.5 min.

## Check in Python

```python
"""Overflow rinse versus dump rinses for a required reduction R = C0/C.

Results under test:
  perfectly mixed overflow:  tank volumes of water N = ln R
  dump rinses:               n = ceil(ln R / ln(1/f)), water n*(1-f) volumes
  for R >= e^2 the dumps always use less water than the overflow.
Symbols: V tank volume, Q flow of clean water, C0 initial concentration,
f fraction of the liquid left in the tank after draining.
"""
from fractions import Fraction
import math
import numpy as np
from scipy.integrate import solve_ivp

V = 40              # L
Q = 20              # L/min
C0 = 100            # mg/L
R = 10**6
f_example = Fraction(2, 100)
drain_time = Fraction(10, 60)   # min


def dump_until_clean(f, reduction, volume=1, flow=1, drain=0):
    """Bookkeeping of drain, refill and mixing until C <= C0/reduction."""
    concentration = f / f           # one, in the number type of f
    water, time, history = 0, 0, []
    while concentration * reduction > 1:
        retained_volume = f * volume
        retained_mass = concentration * retained_volume
        refill = volume - retained_volume
        concentration = retained_mass / (retained_volume + refill)
        water += refill
        time += drain + refill / flow
        history.append(concentration)
    return len(history), water, time, history


def dumps_formula(f, reduction):
    # the small offset guards exact integers against floating-point rounding
    return math.ceil(math.log(reduction) / math.log(1 / f) - 1e-11)


# Overflow rinse: integrate the mass balance and detect the target
N_overflow = math.log(R)


def mass_rate(t, mass):
    return -Q * mass / V


def target(t, mass):
    return mass[0] / (C0 * V) * R - 1


target.terminal = True
solution = solve_ivp(mass_rate, (0, 100), [C0 * V], method="DOP853",
                     rtol=1e-11, atol=1e-14, max_step=0.1, events=target)
time_integrated = solution.t_events[0][0]
N_integrated = time_integrated * Q / V
assert abs(N_integrated - N_overflow) < 1e-6

# Overflow rinse as small clean parcels: add, mix, spill
parcel = 1e-3
concentration, parcels = 1.0, 0
while concentration * R > 1:
    concentration = concentration / (1 + parcel)
    parcels += 1
N_parcels = parcels * parcel
# finite parcels cost about N*parcel/2 more, plus at most one parcel
assert 0 < N_parcels - N_overflow < parcel * (N_overflow / 2 + 1)

# Dump rinses: exact bookkeeping against the formulas
table = []
for percent in (1, 2, 5, 10, 20, 50):
    f = Fraction(percent, 100)
    n, water, _, history = dump_until_clean(f, R)
    assert n == dumps_formula(float(f), R)
    assert abs(float(water) - n * (1 - float(f))) < 1e-12
    table.append((float(f), n, float(water), float(1 / history[-1])))

# Dumps that remove very little liquid approach the overflow rinse
n_limit, water_limit, _, _ = dump_until_clean(0.999, R)
assert abs(water_limit - N_overflow) < 0.01

# Whole numbers of dumps still use less water, for every retained fraction
largest_ratio = 0.0
for f in np.linspace(0.001, 0.995, 1500):
    for reduction in (math.exp(2), 100.0, float(R)):
        _, water, _, _ = dump_until_clean(float(f), reduction)
        assert water < math.log(reduction)
        if reduction == R:
            largest_ratio = max(largest_ratio, water / N_overflow)

# Below ln R = 2 the claim can fail
L_small = 1.9
f_counter = math.exp(-L_small / 19.0001)
n_counter, water_counter, _, _ = dump_until_clean(f_counter,
                                                  math.exp(L_small))
assert water_counter > L_small

# Worked example
n_ex, water_ex, time_ex, history_ex = dump_until_clean(
    f_example, R, V, Q, drain_time)
f = float(f_example)
time_formula = n_ex * (float(drain_time) + (1 - f) * V / Q)
assert abs(float(time_ex) - time_formula) < 1e-12
volumes_ex = float(water_ex) / V
water_overflow = N_overflow * V
time_overflow = N_overflow * V / Q
assert abs(time_overflow - time_integrated) < 1e-5

print(f"Tank volume: {V} L")
print(f"Clean water flow: {Q} L/min")
print(f"Initial concentration: {C0} mg/L")
print(f"Required reduction: {R:.0e}")
print(f"Target concentration: {C0 / R:.1e} mg/L")
print(f"Retained fraction per dump: {f:.2f}")
print(f"Drain time: {float(drain_time) * 60:.0f} s")
print("-- Overflow rinse --")
print(f"Tank volumes, ln R: {N_overflow:.4f}")
print(f"Tank volumes, integrated balance: {N_integrated:.4f}")
print(f"Tank volumes, parcels of V/1000: {N_parcels:.3f}")
print(f"Tank volumes per factor of ten: {math.log(10):.4f}")
print(f"Fraction left after one tank volume: {math.exp(-1):.4f}")
print(f"Residence time V/Q: {V / Q:.2f} min")
print(f"Overflow water: {water_overflow:.1f} L")
print(f"Overflow time: {time_overflow:.2f} min")
print("-- Dump rinses, worked example --")
print(f"Unrounded number of dumps: {math.log(R) / math.log(1 / f):.3f}")
print(f"Whole number of dumps: {n_ex}")
for k, c in enumerate(history_ex, 1):
    print(f"After dump {k}: C = {float(c) * C0:.2e} mg/L, "
          f"C/C0 = {float(c):.2e}")
print(f"Reduction reached: {float(1 / history_ex[-1]):.3e}")
print(f"Water per refill: {(1 - f) * V:.1f} L")
print(f"Dump water: {float(water_ex):.1f} L = {volumes_ex:.2f} volumes")
print(f"Refill time per dump: {(1 - f) * V / Q:.2f} min")
print(f"Dump rinse time: {float(time_ex):.2f} min")
print(f"Water ratio overflow/dump: {water_overflow / float(water_ex):.2f}")
print(f"Time ratio overflow/dump: {time_overflow / float(time_ex):.2f}")
print(f"Overflow C/C0 after the same water: {math.exp(-volumes_ex):.2e}")
print(f"ln(1/f)/(1-f) for the example: {math.log(1 / f) / (1 - f):.3f}")
print("-- Dumps for the required reduction --")
for f_row, n, water, reached in table:
    print(f"f = {f_row:.2f}: {n} dumps, {water:.2f} volumes, "
          f"reduction {reached:.2e}")
print("-- Limits --")
print(f"f = 0.999: {n_limit} dumps, {water_limit:.3f} volumes")
print(f"Largest dump/overflow water ratio in scan: {largest_ratio:.4f}")
print(f"Counterexample ln R = {L_small}: f = {f_counter:.4f}, "
      f"{n_counter} dumps, {water_counter:.4f} volumes")
print("verified")
```

Output:

```
Tank volume: 40 L
Clean water flow: 20 L/min
Initial concentration: 100 mg/L
Required reduction: 1e+06
Target concentration: 1.0e-04 mg/L
Retained fraction per dump: 0.02
Drain time: 10 s
-- Overflow rinse --
Tank volumes, ln R: 13.8155
Tank volumes, integrated balance: 13.8155
Tank volumes, parcels of V/1000: 13.823
Tank volumes per factor of ten: 2.3026
Fraction left after one tank volume: 0.3679
Residence time V/Q: 2.00 min
Overflow water: 552.6 L
Overflow time: 27.63 min
-- Dump rinses, worked example --
Unrounded number of dumps: 3.532
Whole number of dumps: 4
After dump 1: C = 2.00e+00 mg/L, C/C0 = 2.00e-02
After dump 2: C = 4.00e-02 mg/L, C/C0 = 4.00e-04
After dump 3: C = 8.00e-04 mg/L, C/C0 = 8.00e-06
After dump 4: C = 1.60e-05 mg/L, C/C0 = 1.60e-07
Reduction reached: 6.250e+06
Water per refill: 39.2 L
Dump water: 156.8 L = 3.92 volumes
Refill time per dump: 1.96 min
Dump rinse time: 8.51 min
Water ratio overflow/dump: 3.52
Time ratio overflow/dump: 3.25
Overflow C/C0 after the same water: 1.98e-02
ln(1/f)/(1-f) for the example: 3.992
-- Dumps for the required reduction --
f = 0.01: 3 dumps, 2.97 volumes, reduction 1.00e+06
f = 0.02: 4 dumps, 3.92 volumes, reduction 6.25e+06
f = 0.05: 5 dumps, 4.75 volumes, reduction 3.20e+06
f = 0.10: 6 dumps, 5.40 volumes, reduction 1.00e+06
f = 0.20: 9 dumps, 7.20 volumes, reduction 1.95e+06
f = 0.50: 20 dumps, 10.00 volumes, reduction 1.05e+06
-- Limits --
f = 0.999: 13809 dumps, 13.809 volumes
Largest dump/overflow water ratio in scan: 0.9978
Counterexample ln R = 1.9: f = 0.9048, 20 dumps, 1.9032 volumes
verified
```
